# Mobility limited by a remote dopant plane under strong screening, part 2

A sheet of electrons, with density \(n\) per area, lies at distance \(d\) from a parallel plane holding \(n_i\) charged dopants per area, which limit the mobility \(\mu=\tau/m\), where \(1/\tau\) is the momentum-relaxation rate. The dopants sit at independent random positions \(\mathbf R_j\), with \(N=n_iA\) of them in area \(A\).

Atomic units are used in the algebra: \(\hbar=e=m_e=4\pi\varepsilon_0=1\). In SI units \(\mu\) carries a factor \(e/\hbar\). The electrons have mass \(m\), \(g\) equivalent spin and valley states, energy \(E\), Fermi energy \(E_F\) and equilibrium occupation \(f_0(E)\). The medium has dielectric constant \(\kappa\). The Fermi and screening wavevectors are given by

\[
k_F^2=\frac{4\pi n}{g},\qquad q_{TF}\equiv\frac{gm}{\kappa}.
\]

A potential energy \(V_q\) at in-plane wavevector \(q\) induces the density \(\delta n_q=-\Pi V_q\), with \(\Pi=gm/2\pi\) for \(q\le2k_F\). For one dopant, finite screening gives

\[
V_q=-\frac{2\pi e^{-qd}}{\kappa(q+q_{TF})}.
\]

The strongly screened potential, at in-plane distance \(r\) from the point below the dopant, is

\[
V(r)=-\frac{d}{gm\,(r^2+d^2)^{3/2}} .
\]

In the Born approximation the "full integral" is

\[
\frac1\tau=\frac{n_im}{2\pi k_F^3}\int_0^{2k_F}\frac{|V_q|^2q^2\,dq}{\sqrt{1-q^2/4k_F^2}} .
\]

For \(k_Fd\gg1\) and \(q_{TF}d\gg1\) it yields "the law":

\[
\mu=\frac{2g^2(k_Fd)^3}{\pi n_i}=16\sqrt{\pi g}\,\frac{n^{3/2}d^3}{n_i}.
\]

Section 7 found two first corrections. Finite screening acts as an added distance,

\[
d\;\to\;d+\frac1{q_{TF}} ,
\]

and the angular root multiplies the rate by \(1+3/(8k_F^2d^2)\).

The example takes \(m=0.067\), \(\kappa=12.9\), \(g=2\), \(n=2\times10^{11}\) cm⁻², \(n_i=10^{12}\) cm⁻², \(d=70\) nm and a temperature of 0.3 K. The numerical output at the end also lists checks made in the earlier sections.

### 8. Worked example

The parameters are chosen inputs, not measurements on a particular sample: \(m=0.067\), \(\kappa=12.9\), \(g=2\), \(n=2\times10^{11}\) cm⁻², \(n_i=10^{12}\) cm⁻², \(d=70\) nm and a temperature of 0.3 K. The density is \(0.002\) nm⁻², so

\[
k_F=\sqrt{2\pi\times0.002}\ \text{nm}^{-1}=0.1121\ \text{nm}^{-1},\qquad k_Fd=7.85 .
\]

The screening wavevector is \(0.1963\) nm⁻¹, which gives \(q_{TF}d=13.7\). The Fermi energy is 0.0071 eV. With \(e/\hbar=1.519\times10^{15}\) V⁻¹s⁻¹ the law gives

\[
\mu=\frac{8}{\pi}\,\frac{(7.847)^3}{10^{12}\ \text{cm}^{-2}}\,\frac e\hbar
=1.87\times10^6\ \text{cm}^2/\text{Vs},
\]

or \(4.39\times10^7\) atomic units. The full integral with finite screening gives \(2.27\times10^6\) cm²/Vs, 21% above the law. The added distance \(1/q_{TF}=5.1\) nm accounts for this closely: the law evaluated at \(75.1\) nm gives \(2.31\times10^6\) cm²/Vs, within 2% of the full integral.

At fixed \(n\) and \(n_i\), the full integral exceeds the law by a factor 1.67 at \(d=20\) nm and 1.08 at 200 nm. The local distance exponent at 70 nm is 2.83. The shifted law predicts \(3d/(d+1/q_{TF})=2.80\). The density exponent is 1.506, because the angular correction adds \(3/(8k_F^2d^2)=0.006\) to \(3/2\). In this example the distance exponent is thus slightly below three. In general the two corrections of section 7 give roughly \(3-3/(q_{TF}d)+3/(4k_F^2d^2)\). The exponent can therefore lie above three when \(q_{TF}d\) exceeds about \(4(k_Fd)^2\), as for heavy carriers at low density.

The Born approximation can be examined for the same \(k_Fd\). Phase shifts were computed from the radial Schrödinger equation for one dopant with the attractive strongly screened potential. They give a transport cross-section 0.993 times the Born value. This concerns one dopant at a time. For the combined potential of many, section 10 estimates only the strength.

### 9. An electron layer of finite thickness

In a heterostructure the electrons occupy a layer beside an interface, and the dopants lie beyond a spacer of thickness \(s\). Measure \(z\) from the interface into the channel and use the Fang-Howard density

\[
\rho(z)=\tfrac12b^3z^2e^{-bz},\qquad \langle z\rangle=\frac3b .
\]

The dopant potential averaged over the layer is

\[
e^{-qs}\int_0^\infty\rho\,e^{-qz}dz=\frac{e^{-qs}}{(1+q/b)^3}\approx e^{-qs}\left(1-\frac{3q}b\right).
\]

The repulsion between electrons, and with it the screening, is also reduced, by \(1-q\langle|z-z'|\rangle\) to first order. Let \(Q(z)=e^{-x}(1+x+x^2/2)\), with \(x=bz\), be the fraction of the layer beyond \(z\). A plane at \(z\) separates two independent electrons with probability \(2Q(1-Q)\), so

\[
\langle|z-z'|\rangle=2\int_0^\infty(Q-Q^2)\,dz=\frac2b\left(3-\frac{33}{16}\right)=\frac{15}{8b}.
\]

Here \(\int Q\,dx=1+1+1=3\), and \(Q^2=e^{-2x}(1+2x+2x^2+x^3+x^4/4)\) integrates to \(\tfrac12+\tfrac12+\tfrac12+\tfrac38+\tfrac3{16}=\tfrac{33}{16}\). To first order in \(q\),

\[
\frac{e^{-qs}(1-3q/b)}{q+q_{TF}(1-15q/8b)}\approx\frac{e^{-qs}}{q_{TF}}\left[1-q\left(\frac1{q_{TF}}+\frac{9}{8b}\right)\right],
\]

and the effective distance is

\[
d_{\rm eff}=s+\frac1{q_{TF}}+\frac9{8b}.
\]

The shift is smaller than the mean depth \(3/b\), because a thick layer also screens less well.

The parameter \(b\) minimizes the energy per electron. The wavefunction \(\sqrt{\rho}\) has kinetic energy \(b^2/8m\). With no other charge in the channel, the field at \(z\) has magnitude \(4\pi nQ/\kappa\), and its energy per electron is \((2\pi n/\kappa)\int Q^2dz=33\pi n/(8\kappa b)\). Setting the derivative of the sum to zero,

\[
\frac b{4m}=\frac{33\pi n}{8\kappa b^2}\quad\Rightarrow\quad b^3=\frac{33\pi mn}{2\kappa}.
\]

For the example, \(3/b=13.8\) nm and \(9/(8b)=5.2\) nm. With \(s=70\) nm, \(d_{\rm eff}=80.3\) nm. The integral with the complete form factors gives \(2.86\times10^6\) cm²/Vs, 26% above the thin-sheet value with finite screening. The law evaluated at \(d_{\rm eff}\) is within 2% of it. For random dopants, "spacer cubed" is thus accurate when the spacer greatly exceeds both shifts and \(1/k_F\).

This model assumes that only the lowest subband is occupied. In the example, the electrons' own field raises the potential deep in the channel above the subband energy by less than the Fermi energy of 7.1 meV. At this Hartree level higher states would fill. Exchange and correlation, left out of the layer model, lower the lowest subband by a few meV and can be enough to keep higher states empty, so the case is marginal. A further confining field, such as that of ionized acceptors in the channel, would add margin. It would make the layer somewhat thinner than estimated here.

### 10. What else changes the number

Each change below is made alone, starting from the thin sheet with finite screening, \(2.27\times10^6\) cm²/Vs.

**Exchange in the screening.** For \(g=2\) the exchange energy of an electron at the Fermi circle follows from integrating \(2\pi/\kappa|\mathbf k-\mathbf k'|\) over the filled disc, in polar coordinates centred on the edge. The chords have length \(2k_F\cos\varphi\), so

\[
\mu_x=-\frac{1}{2\pi\kappa}\int_{-\pi/2}^{\pi/2}2k_F\cos\varphi\,d\varphi=-\frac{2k_F}{\pi\kappa}.
\]

In a local approximation an induced density \(\delta n\) adds the energy \((d\mu_x/dn)\,\delta n=-(k_F/\pi\kappa n)\,\delta n\). With \(\delta n=-\Pi V\), the screening denominator becomes \(q(1-x_e)+q_{TF}\), where

\[
x_e=\frac{k_F}{\pi\kappa n}\,\frac m\pi=\frac{q_{TF}}{\pi k_F}=0.56 .
\]

The mobility falls by 10% to \(2.04\times10^6\) cm²/Vs. Relative to \(q_{TF}\), the exchange term in the denominator has size \(qx_e/q_{TF}=q/(\pi k_F)\). With \(q\) of order \(1/d\), it drops out in the limit \(k_Fd\gg1\). Correlation is left out.

**Background impurities.** Singly charged impurities of volume density \(N_b\) on both sides of the sheet contribute \(N_b\int e^{-2q|z|}dz=N_b/q\) in place of \(n_ie^{-2qd}\). No exponential factor now suppresses large angles. For \(N_b=10^{14}\) cm⁻³, a rough value for clean material, they alone would give \(9.1\times10^6\) cm²/Vs. Adding the rates gives \(1.81\times10^6\) cm²/Vs, 20% below the remote-dopant value. This estimate is rough. Impurities within about \(1/k_F\) of the sheet scatter too strongly for the Born approximation to be accurate, so the sign of their charge matters, and the thickness of the layer of section 9 also changes their rate appreciably.

**Temperature.** The conductivity averages \(E\tau\propto E^{5/2}\) over \(-f_0'\). The second-order Sommerfeld term is \(\tfrac{\pi^2}6\cdot\tfrac52\cdot\tfrac32=\tfrac{5\pi^2}8\) times \((k_BT/E_F)^2\), a relative change of \(8\times10^{-5}\) at 0.3 K. A phonon with \(q=2k_F\) and a rough slow sound speed of 3000 m/s has energy \(k_B\times5.1\) K, so phonons that scatter through large angles are frozen out. The remaining phonon scattering was not computed.

**Strength of disorder.** The variance of the summed strongly screened potentials is

\[
W^2=n_i\int V^2d^2r=\frac{n_id^2}{g^2m^2}\int_0^\infty\frac{2\pi r\,dr}{(r^2+d^2)^3}=\frac{\pi n_i}{2g^2m^2d^2}.
\]

Since \(E_F=2\pi n/(gm)\),

\[
\frac W{E_F}=\frac{\sqrt{n_i/8\pi}}{nd}=0.14 .
\]

Linear screening is reasonable here. As \(n\) falls towards \(\sqrt{n_i/8\pi}/d\), about \(3\times10^{10}\) cm⁻² for this \(n_i\) and \(d\), the fluctuations become comparable with the Fermi energy and the density law loses its basis.

### 11. Dopant charges that are not random

A large uncertainty lies in the dopant plane. If its charges can move among the available sites while the sample cools, their repulsion evens them out before they freeze. The rate integral then acquires the structure factor \(S(q)=\langle|\rho_q|^2\rangle/N\), with \(\rho_q=\sum_je^{-i\mathbf q\cdot\mathbf R_j}\).

For many independent charges \(\rho_q\) is Gaussian with weight \(e^{-|\rho_q|^2/N}\). The repulsion \(2\pi/(\kappa q)\) adds an energy \(2\pi|\rho_q|^2/(\kappa qA)\) for each pair \(\pm\mathbf q\). Multiplying by the Boltzmann factor at the freezing temperature \(T_f\),

\[
\frac1{S(q)}=1+\frac{2\pi n_i}{\kappa q\,k_BT_f}.
\]

This is the Debye-Hückel form. A Monte Carlo test of its Gaussian basis used 100 particles and four modes. For the first mode, where the second term equals 2, the simulated \(S\) was 0.997 times the formula.

For small \(q\), \(S\propto q\). The rate integral becomes \(\int q^3e^{-2qd}dq\propto d^{-4}\), and the distance exponent tends to four. With a rough \(T_f=100\) K, the example gives a local exponent of 3.75 and a mobility about 40 times that of random charges. The size of this gain is uncertain: the ratio of repulsion to thermal energy is 2.3, outside the weak-coupling regime of the formula, and screening of the repulsion by the electron sheet was ignored. The estimate still suggests that the assumption of random charges can matter far more than every correction in section 10.

### 12. Beside a real heterostructure

The example lies in the regime of a clean GaAs/AlGaAs modulation-doped structure. Its mass, dielectric constant, densities and spacer are rough typical values, with the spacer on the wide side. The channel electrons contribute \(4\pi nd/\kappa=0.196\) eV to the potential drop across the spacer. With a conduction-band offset of roughly 0.3 eV, this leaves about 0.1 eV for the subband and Fermi energies, for the binding energy of the donors where they pin the Fermi level, and for the drop added by any confining field as in section 9, which limits how strong that field can be. Good samples have low-temperature mobilities of roughly \(10^6\) to \(10^7\) cm²/Vs, the range in which the model's values for random dopants lie. That agreement does not confirm the model, since background impurities lower its result, by roughly 20% in the thin-sheet Born estimate, while correlated dopant charges could raise the remote-dopant part many times. Of the assumptions examined here, that of random dopant charges has the largest estimated effect.

In a device \(n\), \(n_i\) and \(d\) are often linked, and the observed exponent depends on what is held fixed. In the limiting law:

- At fixed \(d\) and \(n_i\), as when a gate changes the density without altering the dopant charge, \(\mu\propto n^{3/2}\).
- If every charged dopant supplies one channel electron, \(n_i=n\) and \(\mu\propto n^{1/2}d^3\).
- If the potential drop across the spacer is fixed, \(n\propto1/d\). At fixed \(n_i\) this leaves \(\mu\propto d^{3/2}\).

For random dopants, the gain from a wider spacer therefore approaches the cube when the electron and dopant densities are both held constant, remote dopants dominate the scattering, and the spacer greatly exceeds the shifts of section 9 and \(1/k_F\). For the example, \(3s/d_{\rm eff}\) gives an exponent of about 2.6. Background impurities, which do not recede with the spacer, make the observed exponent smaller. The numerical output below lists the values used here.

## Values computed for the example and the checks

```
Input effective mass: 0.067 electron masses
Input dielectric constant: 12.9
Input electron density: 2e+11 cm^-2
Input dopant density: 1e+12 cm^-2
Input distance d (spacer): 70 nm
Input temperature: 0.3 K
Fermi wavevector: 0.1121 nm^-1
Screening wavevector: 0.1963 nm^-1
Fermi energy: 0.007146 eV
k_F d: 7.847
q_TF d: 13.74
Mobility, limiting law: 1.869e+06 cm^2/Vs
Mobility, limiting law, converted: 4.394e+07 atomic units
Mobility, finite screening: 2.267e+06 cm^2/Vs
Mobility, law with d + 1/q_TF: 2.308e+06 cm^2/Vs
Shift 1/q_TF: 5.094 nm
Example exponent of d, finite screening: 2.83
Example exponent of n, finite screening: 1.506
Finite-screening mobility / law at d = 20 nm: 1.668
Finite-screening mobility / law at d = 70 nm: 1.213
Finite-screening mobility / law at d = 200 nm: 1.076
Deep-limit exponent of d (q_TF d = 200): 2.985
Deep-limit exponent of n: 1.5
Exponent of d for q_TF d = 0.001: 1.017
Mobility / law, q_TF = 0.1 x 2k_F, k_F d = 1000: 1.015
Mobility / law, q_TF = 1000 x 2k_F, k_F d = 0.1: 55.83
Response at q = 3 k_F / its value below 2 k_F: 0.2546
Boltzmann matrix tau / formula tau: 1.000000
Exact / Born transport cross-section: 0.99280
Layer mean distance from interface 3/b: 13.84 nm
Layer shift 9/(8b): 5.192 nm
Effective distance with both shifts: 80.29 nm
Mobility with layer thickness: 2.864e+06 cm^2/Vs
Local exchange factor: 0.5574
Mobility with exchange, thin sheet: 2.038e+06 cm^2/Vs
Input background impurities: 1e+14 cm^-3
Mobility, background alone: 9.077e+06 cm^2/Vs
Mobility, remote plus background: 1.814e+06 cm^2/Vs
Rms screened potential: 0.001018 eV
Rms screened potential / Fermi energy: 0.1425
Relative thermal change of mobility: 8.073e-05
Input slow sound speed: 3000 m/s
Phonon temperature for q = 2 k_F: 5.137 K
Potential drop across spacer: 0.1964 eV
Input dopant-charge freezing temperature: 100 K
Dopant-charge plasma coupling: 2.296
Monte Carlo S / formula, first mode: 0.9973
Mobility gain from equilibrated charges: 41.6
Exponent of d with equilibrated charges: 3.753
```
